# Axial charge, magnetic helicity and the chiral plasma instability: test program

```python
"""
Result under test (natural Heaviside-Lorentz units, e^2 = 4 pi alpha):
for one massless Dirac fermion the integral of n5 + (alpha/pi) A.B is constant,
and a uniform mu5 makes helical magnetic modes with k < k5 = 2 alpha mu5/pi grow.

n5 = n_R - n_L       axial charge density
mu5 = (mu_R-mu_L)/2  axial chemical potential
A, B, E              vector potential, magnetic field, electric field
sigma                electrical conductivity
chi = n5/mu5         axial susceptibility, T^2/3 for mu5 much below T
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

alpha = const.fine_structure
charge = np.sqrt(4 * np.pi * alpha)
rng = np.random.default_rng(4)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


# --- Chiral zero modes of a planar Dirac operator in a non-uniform field ---
def zero_mode_excess(flux_quanta, size=8):
    """Zero modes with sigma_z=+1 minus those with -1, from a Wilson operator."""
    sites = size * size
    plaquette = 2 * np.pi * flux_quanta / sites
    hop_x = np.zeros((sites, sites), complex)
    hop_y = np.zeros((sites, sites), complex)
    for x in range(size):
        for y in range(size):
            here = x * size + y
            phase_x = plaquette * size * y if x == size - 1 else 0.0
            phase_y = -plaquette * x
            ripple = rng.uniform(-0.1, 0.1, 2)
            right = ((x + 1) % size) * size + y
            up = x * size + (y + 1) % size
            hop_x[here, right] = np.exp(1j * (phase_x + ripple[0]))
            hop_y[here, up] = np.exp(1j * (phase_y + ripple[1]))
    wilson = np.kron(np.eye(2), (2.0 - 1.0) * np.eye(sites))
    for pauli, hop in ((sx, hop_x), (sy, hop_y)):
        back = hop.conj().T
        wilson = wilson + np.kron(pauli, (hop - back) / 2)
        wilson = wilson - np.kron(np.eye(2), (hop + back) / 2)
    hermitian = np.kron(sz, np.eye(sites)) @ wilson
    assert np.allclose(hermitian, hermitian.conj().T)
    return -0.5 * np.sum(np.sign(np.linalg.eigvalsh(hermitian)))


# Level flow along z: the electric impulse shifts every momentum.
area, length_z = 3.0, 5.0
for flux, turns in ((1, 2), (2, 3), (3, 1), (-2, 2)):
    excess = zero_mode_excess(flux)
    assert abs(excess - flux) < 1e-9
    momenta = 2 * np.pi * (np.arange(-20, 20) + 0.5) / length_z
    shifted = momenta + 2 * np.pi * turns / length_z
    right_particles = np.sum((momenta < 0) & (shifted > 0))
    left_holes = np.sum((momenta < 0) & (-shifted < 0))
    counted = excess * (right_particles + left_holes)
    magnetic = 2 * np.pi * flux / (charge * area)
    impulse = 2 * np.pi * turns / (charge * length_z)
    predicted = 2 * alpha / np.pi * impulse * magnetic * area * length_z
    assert abs(counted - predicted) < 1e-8


# --- Chiral magnetic current from a thermal sum over Landau levels, T = 1 ---
def landau_current(chirality, potential, eb):
    step = 0.01
    p = -40 + step * (np.arange(9000) + 0.5)
    energy = chirality * p
    total = np.sum(chirality * (expit(potential - energy) - (energy < 0)))
    for level in range(1, 13):
        block = np.zeros((p.size, 2, 2))
        block[:, 0, 0], block[:, 1, 1] = p, -p
        block[:, 0, 1] = block[:, 1, 0] = np.sqrt(2 * level * eb)
        energies, states = np.linalg.eigh(chirality * block)
        velocity = chirality * (states[:, 0, :]**2 - states[:, 1, :]**2)
        filling = expit(potential - energies) - (energies < 0)
        total += np.sum(velocity * filling)
    return charge * eb / (4 * np.pi**2) * total * step


eb_test, mu_right, mu_left = 0.5, 0.9, -0.3
current = (landau_current(1, mu_right, eb_test)
           + landau_current(-1, mu_left, eb_test))
mu5_test = (mu_right - mu_left) / 2
assert abs(current / (2 * alpha / np.pi * mu5_test * eb_test / charge) - 1) < 1e-5


# --- Axial density of a thermal gas, T = 1, average potential zero ---
def weyl_density(potential):
    return quad(lambda p: p**2 / (2 * np.pi**2)
                * (expit(potential - p) - expit(-potential - p)), 0, 60)[0]


for m5 in (0.01, 0.8):
    density = weyl_density(m5) - weyl_density(-m5)
    assert abs(density / (m5 / 3 + m5**3 / (3 * np.pi**2)) - 1) < 1e-6

# --- Local helicity balance and gauge change for arbitrary potentials ---
t, x, y, z = sp.symbols("t x y z", real=True)
space = (x, y, z)
vec_a = sp.Matrix([sp.Function("A%d" % i)(t, x, y, z) for i in range(3)])
phi = sp.Function("phi")(t, x, y, z)
gauge = sp.Function("g")(t, x, y, z)


def curl(v):
    return sp.Matrix([sp.diff(v[2], y) - sp.diff(v[1], z),
                      sp.diff(v[0], z) - sp.diff(v[2], x),
                      sp.diff(v[1], x) - sp.diff(v[0], y)])


def div(v):
    return sum(sp.diff(v[i], space[i]) for i in range(3))


def grad(f):
    return sp.Matrix([sp.diff(f, s) for s in space])


vec_b = curl(vec_a)
vec_e = -grad(phi) - sp.diff(vec_a, t)
balance = (sp.diff(vec_a.dot(vec_b), t) + 2 * vec_e.dot(vec_b)
           + div(phi * vec_b + vec_e.cross(vec_a)))
assert sp.expand(balance.doit()) == 0
assert sp.expand((grad(gauge).dot(vec_b) - div(gauge * vec_b)).doit()) == 0

# --- Eigenmodes of Maxwell's equations on a periodic line of length 2 pi ---
points = 15
wavenumbers = np.fft.fftfreq(points, 1 / points)
deriv = np.fft.ifft(1j * wavenumbers[:, None]
                    * np.fft.fft(np.eye(points), axis=0), axis=0).real
zero = np.zeros((points, points))
curl_matrix = np.block([[zero, -deriv], [deriv, zero]])
unit = np.eye(2 * points)
for k5_test in (3.5, -3.5):
    for sig in (1.0, 5.0):
        generator = np.block([[-sig * unit, curl_matrix - k5_test * unit],
                              [-curl_matrix, 0 * unit]])
        rates, vectors = np.linalg.eig(generator)
        growing = np.where(rates.real > 1e-6)[0]
        signed_k = []
        for index in growing:
            b = vectors[2 * points:, index]
            kk = (b.conj() @ curl_matrix @ b / (b.conj() @ b)).real
            signed_k.append(kk * np.sign(k5_test))
            source = abs(kk) * (abs(k5_test) - abs(kk))
            root = (-sig + np.sqrt(sig**2 + 4 * source)) / 2
            assert abs(rates[index] - root) < 1e-7
        assert len(growing) == 6
        assert np.allclose(np.sort(signed_k), [1, 1, 2, 2, 3, 3], atol=1e-6)

# --- Nonlinear many-mode evolution with non-uniform axial charge ---
ratio, sig = 0.1, 1.0     # ratio stands for alpha/pi; susceptibility is 1
nb = 2 * points


def coupled(_, state):
    e, b, n5 = state[:nb], state[nb:2 * nb], state[2 * nb:-1]
    k5_local = np.tile(2 * ratio * n5, 2)
    e_dot_b = (e * b)[:points] + (e * b)[points:]
    return np.concatenate([curl_matrix @ b - sig * e - k5_local * b,
                           -curl_matrix @ e, 2 * ratio * e_dot_b,
                           [sig * np.sum(e**2)]])


inverse_curl = np.linalg.pinv(curl_matrix, rcond=1e-10)


def totals(state):
    e, b, n5 = state[:nb], state[nb:2 * nb], state[2 * nb:-1]
    axial = np.sum(n5)
    helicity = b @ inverse_curl @ b
    energy = 0.5 * (e @ e + b @ b + n5 @ n5) + state[-1]
    return axial, axial + ratio * helicity, energy


seed = rng.normal(size=(2, points)) * 0.05
seed -= seed.mean(axis=1, keepdims=True)
grid = 2 * np.pi * np.arange(points) / points
start = np.concatenate([np.zeros(nb), seed.ravel(),
                        17.5 * (1 + 0.1 * np.cos(grid)), [0.0]])
run = solve_ivp(coupled, (0, 20), start, method="DOP853", rtol=1e-9, atol=1e-10)
assert run.success
before, after = totals(start), totals(run.y[:, -1])
assert after[0] < 0.8 * before[0]
assert abs(after[1] / before[1] - 1) < 1e-6
assert abs(after[2] / before[2] - 1) < 1e-6

# --- Worked example: energies in MeV ---
temperature, mu5_start, sigma, b_seed = 100.0, 0.1, 1.0e4, 1.0e-3
chi = temperature**2 / 3
k5_start = 2 * alpha * mu5_start / np.pi
k = k5_start / 2
n5_start = chi * mu5_start
hbar_mev_s = const.hbar / (const.e * 1e6)
hbarc_mev_fm = hbar_mev_s * const.c * 1e15


def growth_rate(wave, helicity_sign):
    source = wave * (helicity_sign * k5_start - wave)
    return 2 * source / (sigma + np.sqrt(sigma**2 + 4 * source))


gamma = growth_rate(k, 1)
feedback = 2 * alpha**2 / (np.pi**2 * chi * k)
b2_final = b_seed**2 + (k5_start - k) / feedback
b_final = np.sqrt(b2_final)


def logistic_b(tau):
    """Amplitude at time tau in units of sigma/[k(k5-k)]."""
    rate = 2 * feedback * b2_final / (k5_start - k)
    return np.sqrt(b2_final / (1 + (b2_final / b_seed**2 - 1) * np.exp(-rate * tau)))


times = np.array([0.0, 4.0, 8.0, 9.0, 12.0])


def slow_mode(_, state):
    b, n5 = state
    k5_now = 2 * alpha * n5 / (np.pi * chi)
    e = (k - k5_now) * b / sigma
    clock = sigma / (k * (k5_start - k))
    return [-k * e * clock, 2 * alpha / np.pi * e * b * clock]


slow = solve_ivp(slow_mode, (0, 12), [b_seed, n5_start], method="DOP853",
                 t_eval=times, rtol=1e-11, atol=1e-13)
assert slow.success and np.allclose(slow.y[0], logistic_b(times), rtol=1e-7)

# Displacement current kept, at the smaller ratio sigma/k = 1000.
sigma_test = 1000 * k
clock_test = sigma_test / (k * (k5_start - k))


def full_mode(_, state):
    b, n5, e = state
    k5_now = 2 * alpha * n5 / (np.pi * chi)
    return [-k * e * clock_test, 2 * alpha / np.pi * e * b * clock_test,
            ((k - k5_now) * b - sigma_test * e) * clock_test]


full = solve_ivp(full_mode, (0, 12),
                 [b_seed, n5_start, (k - k5_start) * b_seed / sigma_test],
                 method="Radau", t_eval=times, rtol=1e-8,
                 atol=[1e-10, 1e-7, 1e-12])
assert full.success and np.allclose(full.y[0], logistic_b(times), rtol=1e-4)

# Time at which b^2 reaches half its final value.
rate_factor = 2 * feedback * b2_final / (k5_start - k)
tau_half = np.log(b2_final / b_seed**2 - 1) / rate_factor
assert abs(logistic_b(tau_half)**2 / b2_final - 0.5) < 1e-9
half_run = solve_ivp(slow_mode, (0, tau_half), [b_seed, n5_start],
                     method="DOP853", rtol=1e-11, atol=1e-13)
assert abs(half_run.y[0, -1]**2 / b2_final - 0.5) < 1e-6

mu5_final = np.pi * k / (2 * alpha)
released = chi * (mu5_start**2 - mu5_final**2) / 2
field_gain = (b2_final - b_seed**2) / 2
tesla = charge * b_final * (const.e * 1e6)**2 / (const.hbar * const.c**2 * const.e)

print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"temperature T = {temperature:.1f} MeV")
print(f"initial mu5 = {mu5_start:.3f} MeV")
print(f"conductivity sigma = {sigma:.1f} MeV")
print(f"seed amplitude b0 = {b_seed:.1e} MeV^2")
print(f"susceptibility chi = {chi:.3f} MeV^2")
print(f"initial n5 = {n5_start:.4f} MeV^3")
print(f"threshold k5 = {k5_start:.5e} MeV")
print(f"chosen k = k5/2 = {k:.5e} MeV")
print(f"box length 2 pi/k = {2*np.pi/k:.5e} 1/MeV")
print(f"box length 2 pi/k = {2*np.pi/k*hbarc_mev_fm:.4e} fm")
for fraction, sign in ((0.25, 1), (0.5, 1), (0.75, 1), (1.0, 1), (1.25, 1), (0.5, -1)):
    value = growth_rate(fraction * k5_start, sign)
    print(f"rate, k/k5={fraction:.2f}, helicity {sign:+d}: {value:.4e} MeV")
print(f"growth time 1/gamma = {1/gamma:.4e} 1/MeV")
print(f"growth time 1/gamma = {hbar_mev_s/gamma:.4e} s")
print("gamma*t | b MeV^2 | mu5 MeV | n5 | alpha h/pi | sum (MeV^3)")
for tau, b, n5 in zip(times, slow.y[0], slow.y[1]):
    stored = alpha / np.pi * b**2 / k
    print(f"{tau:4.1f} | {b:.5f} | {n5/chi:.6f} | {n5:.4f} | "
          f"{stored:.4f} | {n5+stored:.4f}")
print(f"gamma*t when b^2 is half its final value = {tau_half:.3f}")
print(f"that time = {tau_half*hbar_mev_s/gamma:.4e} s")
print(f"final amplitude b = {b_final:.5f} MeV^2")
print(f"final amplitude b = {tesla:.4e} T")
print(f"final e*b/T^2 = {charge*b_final/temperature**2:.3e} (no unit)")
print(f"final mu5 = {mu5_final:.6f} MeV")
print(f"final n5 = {chi*mu5_final:.4f} MeV^3")
print(f"final alpha h/pi = {alpha/np.pi*b2_final/k:.4f} MeV^3")
print(f"fermion free energy released = {released:.5f} MeV^4")
print(f"magnetic energy gained = {field_gain:.5f} MeV^4")
print(f"Joule heat = {released-field_gain:.5f} MeV^4")
print(f"fraction into field = {field_gain/released:.5f} (no unit)")
print("checks complete")
```

Printed output:

```
fine-structure constant alpha = 0.007297353
temperature T = 100.0 MeV
initial mu5 = 0.100 MeV
conductivity sigma = 10000.0 MeV
seed amplitude b0 = 1.0e-03 MeV^2
susceptibility chi = 3333.333 MeV^2
initial n5 = 333.3333 MeV^3
threshold k5 = 4.64564e-04 MeV
chosen k = k5/2 = 2.32282e-04 MeV
box length 2 pi/k = 2.70498e+04 1/MeV
box length 2 pi/k = 5.3377e+06 fm
rate, k/k5=0.25, helicity +1: 4.0466e-12 MeV
rate, k/k5=0.50, helicity +1: 5.3955e-12 MeV
rate, k/k5=0.75, helicity +1: 4.0466e-12 MeV
rate, k/k5=1.00, helicity +1: 0.0000e+00 MeV
rate, k/k5=1.25, helicity +1: -6.7444e-12 MeV
rate, k/k5=0.50, helicity -1: -1.6186e-11 MeV
growth time 1/gamma = 1.8534e+11 1/MeV
growth time 1/gamma = 1.2199e-10 s
gamma*t | b MeV^2 | mu5 MeV | n5 | alpha h/pi | sum (MeV^3)
 0.0 | 0.00100 | 0.100000 | 333.3333 | 0.0000 | 333.3333
 4.0 | 0.05459 | 0.099991 | 333.3035 | 0.0298 | 333.3333
 8.0 | 2.40747 | 0.082612 | 275.3741 | 57.9592 | 333.3333
 9.0 | 3.64590 | 0.060122 | 200.4076 | 132.9258 | 333.3333
12.0 | 4.08120 | 0.050031 | 166.7715 | 166.5619 | 333.3333
gamma*t when b^2 is half its final value = 8.314
that time = 1.0143e-09 s
final amplitude b = 4.08248 MeV^2
final amplitude b = 2.0898e+10 T
final e*b/T^2 = 1.236e-04 (no unit)
final mu5 = 0.050000 MeV
final n5 = 166.6667 MeV^3
final alpha h/pi = 166.6667 MeV^3
fermion free energy released = 12.50000 MeV^4
magnetic energy gained = 8.33333 MeV^4
Joule heat = 4.16667 MeV^4
fraction into field = 0.66667 (no unit)
checks complete
```
